# The image plane of a metal surface as the induced-charge centroid: verification in Python

```python
"""
Result under test: a static charge q at distance d from a metal surface has
    W(d) = -q^2 / (4 (d - z0)) + smaller terms,
where z0 is the centroid of the charge induced by a weak uniform normal field.
Equivalently the surface response g(k), defined outside the metal by
    potential = A (exp(k z) - g(k) exp(-k z)),
obeys g = 1 + 2 k z0 + smaller terms.

Model: jellium slab, Kohn-Sham LDA (Slater exchange, Wigner correlation).
Symbols: z = height above the background edge, k = wave number along surface,
v = Kohn-Sham potential, u = electrostatic energy of an electron,
n = electron density, chi = density response to v. Chemical potential = 0.
Only the right half of the symmetric slab is stored. Hartree atomic units are
used inside; printed quantities carry their own units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad

BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]
FIELD = HARTREE / BOHR
PI = np.pi

density_nm = 50.0
n_bulk = density_nm * BOHR**3
k_fermi = (3 * PI**2 * n_bulk) ** (1 / 3)
r_s = (3 / (4 * PI * n_bulk)) ** (1 / 3)


def xc_potential_and_kernel(n):
    """LDA potential and its derivative with respect to density."""
    n = n + 1e-30
    rs = (3 / (4 * PI * n)) ** (1 / 3)
    a, b = 0.44, 7.8
    vx = -(3 * n / PI) ** (1 / 3)
    vc = -a / (rs + b) - a * rs / (3 * (rs + b) ** 2)
    dvc_drs = 2 * a / 3 * (1 / (rs + b) ** 2 + rs / (rs + b) ** 3)
    return vx + vc, vx / (3 * n) - dvc_drs * rs / (3 * n)


def subband_factor(a, p2, k):
    """Momentum integral over a filled disc of squared radius p2, k > 0."""
    root = a * a - k * k * p2
    regular = p2 / (a + np.sign(a) * np.sqrt(np.maximum(root, 0)))
    return np.where(root > 0, regular, a / k**2) / PI


class Slab:
    def __init__(self, subbands, mesh, vacuum):
        # This width keeps subband bottoms away from the Fermi level.
        self.half = (subbands - 0.25) * PI / (2 * k_fermi)
        inside = int(round(self.half / mesh))
        self.h = self.half / inside
        size = inside + int(round(vacuum / self.h))
        self.z = -self.half + (np.arange(size) + 0.5) * self.h
        self.background = np.where(np.arange(size) < inside, n_bulk, 0.0)
        lap = -2 * np.eye(size) + np.eye(size, k=1) + np.eye(size, k=-1)
        self.kinetic = []
        for parity in (1, -1):
            block = lap.copy()
            block[0, 0] += parity
            self.kinetic.append(-0.5 * block / self.h**2)
        lap[0, 0] = lap[-1, -1] = -1
        self.lap = lap / self.h**2
        self.one = np.eye(size)

    def evaluate(self, v, slope):
        states = [np.linalg.eigh(t + np.diag(v)) for t in self.kinetic]
        n = np.zeros_like(v)
        for energy, vec in states:
            filling = np.maximum(-energy, 0) / PI
            n += (vec**2) @ filling / (2 * self.h)
        vxc, kernel = xc_potential_and_kernel(n)
        u = v - vxc
        residual = self.lap @ u + 4 * PI * (n - self.background)
        residual[-1] += slope / self.h
        return dict(v=v, n=n, u=u, states=states, kernel=kernel,
                    residual=residual)

    def chi(self, states, k):
        total = np.zeros_like(self.lap)
        for energy, vec in states:
            for i in np.where(energy < 0)[0]:
                p2 = -2 * energy[i]
                gap = energy[i] - energy - k * k / 2
                if k == 0:
                    gap[i] = -p2  # yields the two-dimensional level density
                    factor = p2 / (2 * PI * gap)
                else:
                    factor = subband_factor(gap, p2, k)
                green = (vec * (2 * factor)) @ vec.T
                total += np.outer(vec[:, i], vec[:, i]) * green
        return total / (2 * self.h)

    def solve(self, slope, v):
        """Newton solution with outer electrostatic slope prescribed."""
        now = self.evaluate(v, slope)
        for _ in range(80):
            x = self.chi(now["states"], 0)
            jac = self.lap @ (self.one - now["kernel"][:, None] * x)
            step = np.linalg.solve(jac + 4 * PI * x, -now["residual"])
            largest = np.max(np.abs(step))
            if largest < 1e-8:
                return self.evaluate(now["v"] + step, slope)
            t = min(1.0, 0.1 / largest)
            old = np.linalg.norm(now["residual"])
            for _ in range(9):
                trial = self.evaluate(now["v"] + t * step, slope)
                if np.linalg.norm(trial["residual"]) < old:
                    break
                t /= 2
            now = trial
        raise RuntimeError("self-consistency not reached")

    def surface_response(self, ground, k):
        """Return g(k) and net induced charge per unit incoming drive."""
        x = self.chi(ground["states"], k)
        f = ground["kernel"]
        matrix = (self.lap - k * k * self.one) @ (self.one - f[:, None] * x)
        source = np.zeros_like(self.z)
        source[-1] = -1 / self.h
        dv = np.linalg.solve(matrix + 4 * PI * x, source)
        dn = x @ dv
        u = dv - f * dn
        # Wave number of the discrete vacuum solution.
        kappa = 2 / self.h * np.arcsinh(k * self.h / 2)
        wave = np.exp(kappa * self.z)
        shrink = np.exp(-kappa * self.h)
        outgoing = (-4 * PI * self.h**2 * np.sum(wave * dn)
                    + u[0] * wave[0] * (shrink - 1))
        incoming = (u[-1] + self.h - u[-1] * shrink) / wave[-1]
        charge = -4 * PI * self.h**2 * np.sum(dn) / incoming
        return outgoing / incoming, charge


def finite_field_study(subbands, mesh, vacuum, slope=5e-4):
    slab = Slab(subbands, mesh, vacuum)
    bottom, top = -k_fermi**2 / 2, 0.11
    start = bottom + (top - bottom) / (1 + np.exp(-(slab.z - 0.8) / 0.8))
    ground = slab.solve(0.0, start)
    plus = slab.solve(slope, ground["v"])
    minus = slab.solve(-slope, ground["v"])

    def centroid(dn):
        return np.sum(slab.z * dn) / np.sum(dn)

    center = centroid(plus["n"] - minus["n"])
    profile = (plus["u"] - minus["u"]) / (2 * slope)
    drift = (centroid(plus["n"] - ground["n"])
             - centroid(minus["n"] - ground["n"])) / (2 * slope)
    return slab, ground, center, profile, drift


# Closed momentum integral against direct two-dimensional quadrature.
gap_test, p_test, k_test = 0.2, 0.6, 0.1
direct = dblquad(lambda angle, p: p / (gap_test - p * k_test * np.cos(angle)),
                 0, p_test, 0, 2 * PI)[0] / (2 * PI**2)
closed = float(subband_factor(np.array(gap_test), p_test**2, k_test))
assert abs(direct - closed) < 1e-8

base_mesh, base_vacuum = 0.20, 14.0
slope = 5e-4
slab, ground, z0, profile, drift = finite_field_study(
    8, base_mesh, base_vacuum, slope)
central = profile[0]
intercept = z0 - central

# Long-wave limit of g(k), independent of the finite-field calculations.
small_k = np.array([0.002, 0.004, 0.008])
small = np.array([slab.surface_response(ground, k) for k in small_k])
z_from_g = (small[:, 0] - 1) / (small[:, 0] + 1) / small_k
z_limit = (4 * z_from_g[0] - z_from_g[1]) / 3
order_ratio = (z_from_g[2] - z_from_g[1]) / (z_from_g[1] - z_from_g[0])
z_from_charge = (small[0, 1] - 1) / small_k[0]
assert abs(z_limit - intercept) < 2e-3
assert abs(central) < 0.05       # residual of finite slab thickness
assert abs(z_limit - z0) < 0.05
assert 3 < order_ratio < 5       # quadratic approach gives four
assert abs(z_from_charge - intercept) < 0.05  # finite k correction is linear

# Interaction energy from quadrature over all relevant surface waves.
# This g(k) is for a slab driven equally from both faces. A charge on one side
# only has an energy about 0.0005 eV lower at 0.8 nm.
nodes, weights = np.polynomial.legendre.leggauss(48)
k_max = 0.6
k_values = (nodes + 1) * k_max / 2
k_weights = weights * k_max / 2
g_values = np.array([slab.surface_response(ground, k)[0] for k in k_values])
distance_nm = np.array([0.8, 1.6, 3.2])
distance = distance_nm / BOHR
energy = np.array([-0.5 * np.sum(k_weights * g_values * np.exp(-2 * k_values * d))
                   for d in distance])
image_energy = -1 / (4 * (distance - z0))
edge_energy = -1 / (4 * distance)
apparent = distance + 1 / (4 * energy)
assert abs(apparent[-1] - z0) < 0.06
assert abs(apparent[-1] - intercept) < abs(apparent[0] - intercept)
assert np.all(abs(energy - image_energy) < abs(energy - edge_energy))

# Shifts of the centroid with mesh, thickness and vacuum width.
# The mesh shift is about 60% of the mesh error: z0 tends to 0.0691 nm.
# Slabs of 8 and 11 subbands have the Fermi level at the same relative position
# between subband bottoms, so comparing them leaves out the quantum size effect.
# Changing the thickness by 4.5% moves z0 by about 0.004 nm.
shift_mesh = finite_field_study(8, 0.13, base_vacuum)[2] - z0
shift_thick = finite_field_study(11, base_mesh, base_vacuum)[2] - z0
shift_vacuum = finite_field_study(8, base_mesh, 18.0)[2] - z0
assert max(abs(shift_mesh), abs(shift_thick), abs(shift_vacuum)) < 0.1

# Sizes of neglected effects; the lengths and polarizability are rough inputs.
# Peak field and cubic energy are for a conductor ending at z = 0. For one ending
# at z0 they are larger: about 5.4 V/nm and 4.3e-3 eV at 0.8 nm.
temperature = 300.0
fermi_ev = k_fermi**2 / 2 * HARTREE
kt_ev = const.k * temperature / const.e
thermal = PI**2 / 12 * (kt_ev / fermi_ev) ** 2
row_spacing, layer_depth, atom_area, core_alpha = 0.34, 0.16, 0.13, 1e-3
corrugation = np.exp(-2 * PI * distance_nm[0] / row_spacing)
field_fraction = np.interp(-layer_depth / BOHR, slab.z,
                           np.gradient(profile, slab.h))
core_shift = 4 * PI * core_alpha / atom_area * field_fraction**2
nonlinear_energy = 4 * abs(drift) / (21 * distance**4) * HARTREE
peak_field = 2 / distance**2 * FIELD

print(f"Electron density: {density_nm:.1f} nm^-3")
print(f"Density parameter r_s: {r_s:.4f} bohr")
print(f"Fermi energy of bulk jellium: {fermi_ev:.3f} eV")
print(f"Slab thickness: {2 * slab.half * BOHR:.4f} nm")
print(f"Mesh spacing: {slab.h * BOHR:.5f} nm")
print(f"Vacuum width on each side: {base_vacuum * BOHR:.4f} nm")
print(f"Work function in this model: {ground['u'][-1] * HARTREE:.3f} eV")
print(f"Applied field magnitude: {slope * FIELD:.4f} V/nm")
print(f"Induced-charge centroid z0: {z0 * BOHR:.5f} nm = {z0:.4f} bohr")
print(f"Central potential / outer field: {central * BOHR:.6f} nm")
print(f"Potential intercept from finite field: {intercept * BOHR:.6f} nm")
print(f"Image plane from long-wave g(k): {z_limit * BOHR:.6f} nm")
print(f"Image plane from net-charge rule: {z_from_charge * BOHR:.6f} nm")
print(f"Ratio testing quadratic k correction: {order_ratio:.4f} (no unit)")
for k, response, plane in zip(small_k, small, z_from_g):
    print(f"k={k / BOHR:.5f} nm^-1: g={response[0]:.7f}, "
          f"plane={plane * BOHR:.6f} nm")
for i, d in enumerate(distance_nm):
    print(f"d={d:.1f} nm: response energy={energy[i] * HARTREE:.6f} eV")
    print(f"  centroid image law={image_energy[i] * HARTREE:.6f} eV")
    print(f"  background-edge image law={edge_energy[i] * HARTREE:.6f} eV")
    print(f"  apparent image plane={apparent[i] * BOHR:.6f} nm")
    print(f"  peak field on conductor ending at background edge={peak_field[i]:.4f} V/nm")
    print(f"  cubic-response energy size for that conductor={nonlinear_energy[i]:.3e} eV")
print(f"z0 shift, mesh 0.20 to 0.13 bohr: {shift_mesh * BOHR:.6f} nm")
print(f"z0 shift, 8 to 11 subbands: {shift_thick * BOHR:.6f} nm")
print(f"z0 shift, vacuum 14 to 18 bohr: {shift_vacuum * BOHR:.6f} nm")
print(f"Centroid drift with field: {drift * BOHR / FIELD:.6f} nm/(V/nm)")
print(f"Temperature for estimate: {temperature:.0f} K")
print(f"Relative thermal scale: {thermal:.3e} (no unit)")
print(f"Rough atomic row spacing: {row_spacing:.2f} nm")
print(f"Lateral decay factor of static potential at 0.8 nm: {corrugation:.3e} (no unit)")
print(f"Rough first-layer depth: {layer_depth:.2f} nm")
print(f"Rough surface area per atom: {atom_area:.2f} nm^2")
print(f"Rough core polarizability volume: {core_alpha:.3f} nm^3")
print(f"Field fraction at first layer: {field_fraction:.5f} (no unit)")
print(f"Estimated core-polarization shift: {core_shift:.6f} nm")
print("every check passed")
```

It prints:

```
Electron density: 50.0 nm^-3
Density parameter r_s: 3.1821 bohr
Fermi energy of bulk jellium: 4.949 eV
Slab thickness: 2.1363 nm
Mesh spacing: 0.01058 nm
Vacuum width on each side: 0.7408 nm
Work function in this model: 3.434 eV
Applied field magnitude: 0.2571 V/nm
Induced-charge centroid z0: 0.06888 nm = 1.3016 bohr
Central potential / outer field: 0.000649 nm
Potential intercept from finite field: 0.068231 nm
Image plane from long-wave g(k): 0.068223 nm
Image plane from net-charge rule: 0.068204 nm
Ratio testing quadratic k correction: 3.9988 (no unit)
k=0.03779 nm^-1: g=1.0051703, plane=0.068223 nm
k=0.07559 nm^-1: g=1.0103672, plane=0.068223 nm
k=0.15118 nm^-1: g=1.0208420, plane=0.068221 nm
d=0.8 nm: response energy=-0.491956 eV
  centroid image law=-0.492383 eV
  background-edge image law=-0.449989 eV
  apparent image plane=0.068245 nm
  peak field on conductor ending at background edge=4.4999 V/nm
  cubic-response energy size for that conductor=2.968e-03 eV
d=1.6 nm: response energy=-0.235015 eV
  centroid image law=-0.235116 eV
  background-edge image law=-0.224994 eV
  apparent image plane=0.068222 nm
  peak field on conductor ending at background edge=1.1250 V/nm
  cubic-response energy size for that conductor=1.855e-04 eV
d=3.2 nm: response energy=-0.114948 eV
  centroid image law=-0.114972 eV
  background-edge image law=-0.112497 eV
  apparent image plane=0.068223 nm
  peak field on conductor ending at background edge=0.2812 V/nm
  cubic-response energy size for that conductor=1.159e-05 eV
z0 shift, mesh 0.20 to 0.13 bohr: 0.000138 nm
z0 shift, 8 to 11 subbands: -0.000031 nm
z0 shift, vacuum 14 to 18 bohr: 0.000038 nm
Centroid drift with field: -0.003078 nm/(V/nm)
Temperature for estimate: 300 K
Relative thermal scale: 2.244e-05 (no unit)
Rough atomic row spacing: 0.34 nm
Lateral decay factor of static potential at 0.8 nm: 3.797e-07 (no unit)
Rough first-layer depth: 0.16 nm
Rough surface area per atom: 0.13 nm^2
Rough core polarizability volume: 0.001 nm^3
Field fraction at first layer: -0.06325 (no unit)
Estimated core-polarization shift: 0.000387 nm
every check passed
```
